# State multipoles and isotropic relaxation: one rate for each rank: a program that tests the result

```python
"""Result under test: for one level of angular momentum J, any relaxation
generator L that commutes with rotations obeys L(T_KQ) = -Gamma_K T_KQ, with one
real rate Gamma_K per rank K.  T_KQ are the orthonormal state multipole
operators built from Clebsch-Gordan coefficients; rank 1 is orientation and
rank 2 alignment.  Units: hbar = 1, rates in 1/us, times in us unless labelled.
Superoperators act on row-major flattened matrices: A X B -> kron(A, B^T) X."""
import numpy as np
from scipy.linalg import expm
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan


def spin_matrices(two_j):
    j = two_j / 2
    m = j - np.arange(two_j + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return [(raising + lowering) / 2 + 0j, (raising - lowering) / 2j,
            np.diag(m) + 0j]


def multipole_operators(two_j):
    j = Rational(two_j, 2)
    dim = two_j + 1
    ops = {}
    for k in range(two_j + 1):
        for q in range(-k, k + 1):
            t = np.zeros((dim, dim), complex)
            for a in range(dim):
                b = a + q          # M = j-a, M' = j-b, so M - M' = q
                if 0 <= b < dim:
                    cg = clebsch_gordan(j, j, k, j - a, -(j - b), q)
                    t[a, b] = (-1) ** b * float(cg)
            ops[k, q] = t
    return ops


def dissipator(jumps):
    dim = jumps[0].shape[0]
    one = np.eye(dim)
    total = np.zeros((dim**2, dim**2), complex)
    for c in jumps:
        n = c.conj().T @ c
        total += np.kron(c, c.conj()) - (np.kron(n, one) + np.kron(one, n.T)) / 2
    return total


def tensor_jumps(jvec):
    dim = jvec[0].shape[0]
    x = (dim**2 - 1) / 4
    return [(jvec[a] @ jvec[b] + jvec[b] @ jvec[a]) / 2
            - (a == b) * x / 3 * np.eye(dim) for a in range(3) for b in range(3)]


def apply(superop, matrix):
    return (superop @ matrix.reshape(-1)).reshape(matrix.shape)


def comm(a, b):
    return a @ b - b @ a


# Operator algebra, physical meaning of ranks 1 and 2, and noise rates
print("Noise rates per unit strength (dimensionless)")
all_ops = {}
for two_j in (1, 2, 3, 4):
    jvec = spin_matrices(two_j)
    ops = multipole_operators(two_j)
    all_ops[two_j] = ops
    dim, x = two_j + 1, two_j * (two_j + 2) / 4
    basis = np.array([t.reshape(-1) for t in ops.values()])
    assert np.allclose(basis.conj() @ basis.T, np.eye(dim**2), atol=1e-12)
    jp = jvec[0] + 1j * jvec[1]
    jm = jp.conj().T
    for (k, q), t in ops.items():
        assert np.allclose(comm(jvec[2], t), q * t, atol=1e-12)
        for step, ladder in ((1, jp), (-1, jm)):
            target = ops.get((k, q + step), np.zeros_like(t))
            factor = np.sqrt(k * (k + 1) - q * (q + step))
            assert np.allclose(comm(ladder, t), factor * target, atol=1e-12)
        assert np.allclose(t.conj().T, (-1) ** q * ops[k, -q], atol=1e-12)
    n1 = np.sqrt(3 / (x * dim))
    assert np.allclose(ops[1, 0], n1 * jvec[2])
    assert np.allclose(ops[1, 1], -n1 * jp / np.sqrt(2))
    assert np.allclose(ops[1, -1], n1 * jm / np.sqrt(2))
    if two_j >= 2:
        n2 = np.sqrt(5 / (dim * x * (4 * x - 3)))
        assert np.allclose(ops[2, 0],
                           n2 * (3 * jvec[2] @ jvec[2] - x * np.eye(dim)))
        for sign, ladder in ((1, jp), (-1, jm)):
            anti = jvec[2] @ ladder + ladder @ jvec[2]
            assert np.allclose(ops[2, sign], -sign * n2 * np.sqrt(1.5) * anti)
            assert np.allclose(ops[2, 2 * sign],
                               n2 * np.sqrt(1.5) * ladder @ ladder)
    vector_noise = dissipator(jvec)
    tensor_noise = dissipator(tensor_jumps(jvec))
    z_noise = dissipator([jvec[2]])
    theta = 0.01
    kicks = [expm(-1j * s * theta * c) for c in jvec for s in (1, -1)]
    vector_rates, tensor_rates = [], []
    for (k, q), t in ops.items():
        g1 = k * (k + 1) / 2
        g2 = k * (k + 1) * (4 * x - 1 - k * (k + 1)) / 4
        assert np.allclose(apply(vector_noise, t), -g1 * t, atol=1e-11)
        assert np.allclose(apply(tensor_noise, t), -g2 * t, atol=1e-11)
        assert np.allclose(apply(z_noise, t), -q**2 / 2 * t, atol=1e-11)
        if k <= 3:
            kicked = sum(u @ t @ u.conj().T for u in kicks) / 6
            loss = (1 - np.vdot(t, kicked).real) / theta**2
            assert abs(loss - k * (k + 1) / 6) < 1e-3  # next order in theta
        if q == 0 and k > 0:
            vector_rates.append(-np.vdot(t, apply(vector_noise, t)).real)
            tensor_rates.append(-np.vdot(t, apply(tensor_noise, t)).real)
    print(f" J={two_j / 2:.1f} K=1..{two_j}: vector",
          " ".join(f"{v:.2f}" for v in vector_rates), "| tensor",
          " ".join(f"{abs(v):.2f}" for v in tensor_rates))

# Random anisotropic generator for J = 3/2, averaged over all rotations
rng = np.random.default_rng(7)
two_j, dim = 3, 4
jvec, ops = spin_matrices(two_j), all_ops[two_j]
jumps = [(rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))) / 4
         for _ in range(2)]
h = rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))
h = (h + h.conj().T) / 2
one = np.eye(dim)
raw = dissipator(jumps) - 1j * (np.kron(h, one) - np.kron(one, h.T))
nodes, weights = np.polynomial.legendre.leggauss(8)
angles = 2 * np.pi * np.arange(14) / 14
z_rotations = [np.diag(np.exp(-1j * a * np.diag(jvec[2]).real)) for a in angles]
averaged = np.zeros_like(raw)
for cosine, weight in zip(nodes, weights):
    y_rotation = expm(-1j * np.arccos(cosine) * jvec[1])
    for za in z_rotations:
        for zb in z_rotations:
            u = za @ y_rotation @ zb
            su = np.kron(u, u.conj())
            averaged += weight / 2 / 14**2 * (su @ raw @ su.conj().T)
columns = np.array([t.reshape(-1) for t in ops.values()]).T
raw_in_t = columns.conj().T @ raw @ columns
avg_in_t = columns.conj().T @ averaged @ columns
off_raw = np.max(np.abs(raw_in_t - np.diag(np.diag(raw_in_t))))
off_avg = np.max(np.abs(avg_in_t - np.diag(np.diag(avg_in_t))))
assert off_raw > 0.1 and off_avg < 1e-10
print("Random generator, J=3/2 (arbitrary rate unit)")
print(f" largest off-diagonal element before averaging: {off_raw:.3f}")
print(f" off-diagonal below 1e-10 after averaging: {off_avg < 1e-10}")
keys = list(ops)
for k in range(two_j + 1):
    idx = [i for i, key in enumerate(keys) if key[0] == k]
    before = -np.diag(raw_in_t)[idx]
    after = -np.diag(avg_in_t)[idx]
    assert np.allclose(after, before.mean(), atol=1e-10)
    assert np.max(np.abs(after.imag)) < 1e-10
    assert np.all(after.real > -1e-10)
    if k == 0:
        assert abs(after[0]) < 1e-10
    else:
        print(f" K={k}: before, real parts {before.real.min():.3f} to "
              f"{before.real.max():.3f}; after, {after[0].real:.3f}")

# Two spins 1/2 with isotropic vector noise on the first one only
half = spin_matrices(1)
first = [np.kron(s, np.eye(2)) for s in half]
second = [np.kron(np.eye(2), s) for s in half]
pair_noise = dissipator(first)
for a, b in zip(first, second):
    f = a + b
    rotation_generator = np.kron(f, np.eye(4)) - np.kron(np.eye(4), f.T)
    assert np.allclose(comm(pair_noise, rotation_generator), 0, atol=1e-12)
fz = first[2] + second[2]
start = np.eye(4) / 4 + fz / 4
left = []
for time in (1.0, 2.0):
    rho = apply(expm(pair_noise * time), start)
    left.append((np.trace(rho @ fz) / np.trace(start @ fz)).real)
    assert abs(left[-1] - (1 + np.exp(-time)) / 2) < 1e-11
assert abs(left[1] - left[0] ** 2) > 0.05
print("Two spins, noise on one: total orientation left (fraction)")
print(f" at gamma*t=1: {left[0]:.4f}; at gamma*t=2: {left[1]:.4f}; "
      f"single exponential would give {left[0]**2:.4f}")

# J = 1 level excited by elliptically polarised light, emission to J = 0
jvec, ops = spin_matrices(2), all_ops[2]
ket_x = np.array([-1, 0, 1], complex) / np.sqrt(2)
ket_y = 1j * np.array([1, 0, 1], complex) / np.sqrt(2)
ket_plus = -(ket_x + 1j * ket_y) / np.sqrt(2)
ket_minus = (ket_x - 1j * ket_y) / np.sqrt(2)
psi = (2 * ket_x + 1j * ket_y) / np.sqrt(5)
rho0 = np.outer(psi, psi.conj())


def moment(rho, k, q):
    return np.trace(rho @ ops[k, q].conj().T)


def intensity(rho, ket):
    return np.vdot(ket, rho @ ket).real


def polarisations(rho):
    ix, iy = intensity(rho, ket_x), intensity(rho, ket_y)
    ip, im = intensity(rho, ket_plus), intensity(rho, ket_minus)
    total = (2 * np.trace(rho).real + np.sqrt(6) * moment(rho, 2, 0).real) / 3
    assert np.isclose(ix + iy, total) and np.isclose(ip + im, total)
    assert np.isclose(ip - im, np.sqrt(2) * moment(rho, 1, 0).real)
    assert np.isclose(ix - iy, -2 * moment(rho, 2, 2).real)
    return (ip - im) / (ip + im), (ix - iy) / (ix + iy)


# The intensity relations must hold for a general state, not only this one
b = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
polarisations(b @ b.conj().T / np.trace(b @ b.conj().T))
rebuilt = sum(moment(rho0, k, q) * t for (k, q), t in ops.items())
assert np.allclose(rebuilt, rho0)
decay_a, time = 50.0, 0.020
print("J=1 example: excitation polarisation (2x+iy)/sqrt(5)")
print(f" A = {decay_a:.0f} 1/us, observation time = {time * 1000:.0f} ns")
print(" initial multipoles (dimensionless):",
      " ".join(f"rho_{k}{q}={moment(rho0, k, q).real:.4f}"
               for k, q in ((0, 0), (1, 0), (2, 0), (2, 2))))
c0, p0 = polarisations(rho0)
print(f" polarisation at 0 ns: circular {c0:.4f}, linear {p0:.4f}")
cases = (("mixed noise", 10.0, 4.0), ("vector only", 20.0, 0.0),
         ("tensor only", 0.0, 20.0))
for name, gamma1, gamma2 in cases:
    generator = (gamma1 * dissipator(jvec)
                 + gamma2 * dissipator(tensor_jumps(jvec))
                 - decay_a * np.eye(9))
    rate1, rate2 = gamma1 + 2.5 * gamma2, 3 * gamma1 + 1.5 * gamma2
    rho_t = apply(expm(generator * time), rho0)
    integrated = np.linalg.solve(-generator, rho0.reshape(-1)).reshape(3, 3)
    ct, pt = polarisations(rho_t)
    ci, pi_ = polarisations(integrated)
    e1, e2 = np.exp(-rate1 * time), np.exp(-rate2 * time)
    r1, r2 = decay_a / (decay_a + rate1), decay_a / (decay_a + rate2)
    for got, start_value, numerator, rank2 in (
            (ct, c0, e1, e2), (pt, p0, e2, e2),
            (ci, c0, r1, r2), (pi_, p0, r2, r2)):
        assert abs(got - 3 * start_value * numerator / (2 + rank2)) < 1e-10
    print(f" {name}: gamma1={gamma1:.0f}, gamma2={gamma2:.0f} 1/us")
    print(f"  Gamma_1={rate1:.1f}, Gamma_2={rate2:.1f} 1/us (without A)")
    print(f"  at {time * 1000:.0f} ns: circular {ct:.4f}, linear {pt:.4f}")
    print(f"  time-integrated: circular {ci:.4f}, linear {pi_:.4f}")
    if name == "mixed noise":
        print(f"  population left {np.trace(rho_t).real:.4f}; factors without A:"
              f" rank 1 {e1:.4f}, rank 2 {e2:.4f}")
        print("  multipoles then:",
              " ".join(f"rho_{k}{q}={moment(rho_t, k, q).real:.4f}"
                       for k, q in ((0, 0), (1, 0), (2, 0), (2, 2))))
        print(f"  integrated weights A/(A+Gamma_K): K=1 {r1:.4f}, K=2 {r2:.4f}")

print("tests ok")
```

Printed output:

```
Noise rates per unit strength (dimensionless)
 J=0.5 K=1..1: vector 1.00 | tensor 0.00
 J=1.0 K=1..2: vector 1.00 3.00 | tensor 2.50 1.50
 J=1.5 K=1..3: vector 1.00 3.00 6.00 | tensor 6.00 12.00 6.00
 J=2.0 K=1..4: vector 1.00 3.00 6.00 10.00 | tensor 10.50 25.50 33.00 15.00
Random generator, J=3/2 (arbitrary rate unit)
 largest off-diagonal element before averaging: 1.251
 off-diagonal below 1e-10 after averaging: True
 K=1: before, real parts 0.624 to 0.852; after, 0.776
 K=2: before, real parts 0.663 to 0.830; after, 0.748
 K=3: before, real parts 0.509 to 0.999; after, 0.753
Two spins, noise on one: total orientation left (fraction)
 at gamma*t=1: 0.6839; at gamma*t=2: 0.5677; single exponential would give 0.4678
J=1 example: excitation polarisation (2x+iy)/sqrt(5)
 A = 50 1/us, observation time = 20 ns
 initial multipoles (dimensionless): rho_00=0.5774 rho_10=0.5657 rho_20=0.4082 rho_22=-0.3000
 polarisation at 0 ns: circular 0.8000, linear 0.6000
 mixed noise: gamma1=10, gamma2=4 1/us
  Gamma_1=20.0, Gamma_2=36.0 1/us (without A)
  at 20 ns: circular 0.6469, linear 0.3523
  time-integrated: circular 0.6641, linear 0.4054
  population left 0.3679; factors without A: rank 1 0.6703, rank 2 0.4868
  multipoles then: rho_00=0.2124 rho_10=0.1395 rho_20=0.0731 rho_22=-0.0537
  integrated weights A/(A+Gamma_K): K=1 0.7143, K=2 0.5814
 vector only: gamma1=20, gamma2=0 1/us
  Gamma_1=20.0, Gamma_2=60.0 1/us (without A)
  at 20 ns: circular 0.6991, linear 0.2356
  time-integrated: circular 0.6984, linear 0.3333
 tensor only: gamma1=0, gamma2=20 1/us
  Gamma_1=50.0, Gamma_2=30.0 1/us (without A)
  at 20 ns: circular 0.3464, linear 0.3876
  time-integrated: circular 0.4571, linear 0.4286
tests ok
```
